# Transition-energy spread of nanocrystals caused by a spread in radius: a program that tests the result

```python
"""Spread of nanocrystal transition energies caused by a spread of radii.

Result under test: if the confinement energy Ec varies as 1/R^2 and the radius
has relative standard deviation s, the transition energy has standard deviation
2*s*Ec to first order in s. A size-independent gap does not contribute.
R: radius (nm); energies in meV; masses in units of the free-electron mass.
Also sized: Coulomb attraction, surface polarization, finite barrier and
nonparabolic band, for rough parameters in the regime of In2O3.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import sici

Ec, s = 200.0, 0.05
m_e, m_h, eps_in, eps_out = 0.2, 2.0, 9.0, 1.0
barrier, m_out = 4000.0, 1.0          # meV, free-electron mass outside
alpha = 0.4e-3                        # nonparabolicity, 1/meV
lattice, temperature = 1.0, 300.0     # nm, K
H2 = const.hbar**2 / (2 * const.m_e) / const.e * 1e21       # meV nm^2
COUL = const.e / (4 * np.pi * const.epsilon_0) * 1e12       # meV nm


def sphere(R, mass):
    """Ground-state energy in a sphere with impenetrable walls."""
    return H2 * np.pi**2 / (mass * R**2)


def radius_for(mass_h):
    return np.sqrt(H2 * np.pi**2 * (1 / m_e + 1 / mass_h) / Ec)


def linear_spread(energy, R, d=1e-3):
    """s * |dE / d ln R| by central difference."""
    return s * abs(energy(R * (1 + d)) - energy(R * (1 - d))) / (2 * d)


R0 = radius_for(m_h)

# --- Inverse-square law: diagonalization with a grid spacing that stays fixed
spacing = R0 / 400


def grid_energy(intervals):
    n = intervals - 1
    total = 0.0
    for mass in (m_e, m_h):
        t = H2 / (mass * spacing**2)
        total += eigh_tridiagonal(np.full(n, 2 * t), np.full(n - 1, -t),
                                  eigvals_only=True, select='i',
                                  select_range=(0, 0))[0]
    return total


E_small, E_mid, E_large = [grid_energy(n) for n in (380, 400, 420)]
E_low, E_high = Ec / (1 + s)**2, Ec / (1 - s)**2
assert abs(E_mid / Ec - 1) < 1e-4
assert abs(E_small / E_high - 1) < 1e-4
assert abs(E_large / E_low - 1) < 1e-4

# --- Statistics of the energy for Gaussian radii, cut at 8 standard deviations
xi = np.linspace(-8, 8, 20001)
weight = np.exp(-xi**2 / 2)
weight /= weight.sum()


def moments(rel):
    energy = Ec / (1 + rel * xi)**2
    mean = np.sum(weight * energy)
    return mean, np.sqrt(np.sum(weight * (energy - mean)**2))


def full_width(rel):
    """Width at half maximum of the density p(R)|dR/dE|."""
    energy = np.linspace(0.6, 1.6, 400001) * Ec
    ratio = (energy / Ec)**-0.5
    density = np.exp(-(ratio - 1)**2 / (2 * rel**2)) * energy**-1.5
    above = energy[density > density.max() / 2]
    return above[-1] - above[0]


sigma_linear = 2 * s * Ec
fwhm_factor = 2 * np.sqrt(2 * np.log(2))
mean_E, sigma_E = moments(s)
fwhm_E = full_width(s)
mean_1, sigma_1 = moments(0.01)
assert abs(sigma_1 / (0.02 * Ec) - 1 - 33 / 4 * 0.01**2) < 1e-5
assert abs((mean_1 - Ec) / (3 * 0.01**2 * Ec) - 1) < 1e-3
# remaining differences are of higher order in s
assert abs(sigma_E / (sigma_linear * (1 + 33 / 4 * s**2)) - 1) < 2e-3
assert abs(full_width(0.01) / (fwhm_factor * 0.02 * Ec) - 1) < 2e-3
assert abs(fwhm_E / (fwhm_factor * sigma_linear) - 1) < 0.03

# --- Coulomb attraction: self-consistent product of electron and hole states
x = np.arange(1, 1001) / 1000
dx = x[1] - x[0]


def potential(rho):
    """Potential of a spherical charge; rho is radial density on x = r/R."""
    inside = (np.cumsum(rho) - rho / 2) * dx
    shell = rho / x
    outer = (np.sum(shell) - np.cumsum(shell) + shell / 2) * dx
    return inside / x + outer


def pair(R, mass_h, size=20):
    """Total, kinetic and attraction energy of one electron-hole pair."""
    n = np.arange(1, size + 1)
    basis = np.sqrt(2) * np.sin(np.pi * np.outer(n, x))
    strength = COUL / (eps_in * R)
    kin = [sphere(R, m_e) * n**2, sphere(R, mass_h) * n**2]
    coef = [np.eye(size)[0], np.eye(size)[0]]
    for _ in range(100):
        for i in (0, 1):
            v = potential((coef[1 - i] @ basis)**2)
            ham = np.diag(kin[i]) - strength * (basis * v) @ basis.T * dx
            coef[i] = np.linalg.eigh(ham)[1][:, 0]
    rho = [(c @ basis)**2 for c in coef]
    kinetic = sum(np.sum(k * c**2) for k, c in zip(kin, coef))
    attraction = strength * np.sum(rho[0] * potential(rho[1])) * dx
    return kinetic - attraction, kinetic, attraction


rho0 = 2 * np.sin(np.pi * x)**2
J = np.sum(rho0 * potential(rho0)) * dx
J_closed = 2 - sici(2 * np.pi)[0] / np.pi + sici(4 * np.pi)[0] / (2 * np.pi)
assert abs(J / J_closed - 1) < 1e-4
V_first = J * COUL / (eps_in * R0)
spread_first = linear_spread(
    lambda R: sphere(R, m_e) + sphere(R, m_h) - J * COUL / (eps_in * R), R0)
assert abs(spread_first - s * (2 * Ec - V_first)) < 1e-3
E_pair, T_pair, V_pair = pair(R0, m_h)
spread_pair = linear_spread(lambda R: pair(R, m_h)[0], R0)
assert E_pair < Ec - V_first
assert abs(pair(R0, m_h, 10)[0] / E_pair - 1) < 1e-3
assert abs(spread_pair / (s * (2 * T_pair - V_pair)) - 1) < 1e-4
spread_by_mass = {m: linear_spread(lambda R: pair(R, m)[0], radius_for(m))
                  for m in (1.0, 10.0)}

# --- Surface polarization, averaged over the unperturbed ground states


def image_coefficient(n):
    return ((n + 1) * (eps_in - eps_out)
            / (eps_in * (n * eps_in + (n + 1) * eps_out)))


for n in range(1, 6):   # match potential and displacement at the surface
    source = 0.5**n
    matrix = np.array([[1.0, -1.0], [n * eps_in, (n + 1) * eps_out]])
    inner = np.linalg.solve(matrix, [-source / eps_in, (n + 1) * source])[0]
    assert abs(inner / (image_coefficient(n) * source) - 1) < 1e-10
polar_sum = sum(image_coefficient(n) * np.sum(rho0 * x**(2 * n)) * dx
                for n in range(1, 201))
V_polar = polar_sum * COUL / R0
spread_polar = linear_spread(lambda R: polar_sum * COUL / R, R0)

# --- Finite electron barrier with a different mass outside


def finite_electron(R, height=barrier):
    def mismatch(z):
        energy = H2 * z**2 / (m_e * R**2)
        kappa = np.sqrt(m_out * (height - energy) / H2)
        return z / np.tan(z) - 1 + m_e / m_out * (1 + kappa * R)
    z = brentq(mismatch, 1e-6, np.pi - 1e-9)
    return H2 * z**2 / (m_e * R**2)


def finite_electron_grid(R, inside=800):
    """Same state from a conservative finite-volume grid."""
    h = R / inside
    cells = inside + int(1.5 / h)
    centre = (np.arange(cells) + 0.5) * h
    face = np.arange(cells + 1) * h
    mass = np.where(centre < R, m_e, m_out)
    face_mass = np.concatenate(([m_e], (mass[1:] + mass[:-1]) / 2, [m_out]))
    flux = H2 * face**2 / face_mass / h**2
    diagonal = (flux[1:] + flux[:-1]) / centre**2 + barrier * (centre > R)
    off = -flux[1:-1] / (centre[1:] * centre[:-1])
    return eigh_tridiagonal(diagonal, off, eigvals_only=True, select='i',
                            select_range=(0, 0))[0]


E_finite = finite_electron(R0)
assert abs(finite_electron_grid(R0) / E_finite - 1) < 2e-3
assert abs(finite_electron(R0, 4e9) / sphere(R0, m_e) - 1) < 1e-3


def spread_at_fixed_confinement(electron):
    def total(R):
        return electron(R) + sphere(R, m_h)
    R = brentq(lambda r: total(r) - Ec, 1.5, 6.0)
    return R, linear_spread(total, R)


R_barrier, spread_barrier = spread_at_fixed_confinement(finite_electron)
R_nonpar, spread_nonpar = spread_at_fixed_confinement(
    lambda R: (np.sqrt(1 + 4 * alpha * sphere(R, m_e)) - 1) / (2 * alpha))
assert spread_barrier < sigma_linear and spread_nonpar < sigma_linear

one_electron_density = 1 / (4 / 3 * np.pi * (R0 * 1e-7)**3)
thermal = const.k * temperature / const.e * 1e3


def show(label, value, unit, form='.2f'):
    print(f"{label}: {value:{form}} {unit}")


print("INPUTS AND MAIN RESULT")
show("confinement energy", Ec, "meV", '.1f')
show("relative radius standard deviation", 100 * s, "%", '.1f')
show("linear energy standard deviation", sigma_linear, "meV")
show("same, converted", sigma_linear / 1000, "eV", '.4f')
show("confinement at radius +5%", E_low, "meV")
show("confinement at radius -5%", E_high, "meV")
show("downward excursion", Ec - E_low, "meV")
show("upward excursion", E_high - Ec, "meV")
show("full range for hard limits", E_high - E_low, "meV")
print("GAUSSIAN RADII")
show("integrated standard deviation", sigma_E, "meV")
show("integrated rise of mean", mean_E - Ec, "meV")
show("rise of mean, 3 s^2 Ec", 3 * s**2 * Ec, "meV")
show("FWHM, linear", fwhm_factor * sigma_linear, "meV")
show("FWHM, transformed density", fwhm_E, "meV")
print("GRID DIAGONALIZATION")
show("energy at mean radius", E_mid, "meV")
show("energy at radius -5%", E_small, "meV")
show("energy at radius +5%", E_large, "meV")
print("ROUGH In2O3-LIKE PARAMETERS")
show("electron mass", m_e, "m0")
show("hole mass", m_h, "m0")
show("relative permittivity inside", eps_in, "(no unit)", '.1f')
show("relative permittivity outside", eps_out, "(no unit)", '.1f')
show("electron barrier", barrier / 1000, "eV", '.1f')
show("mass outside", m_out, "m0", '.1f')
show("nonparabolicity", alpha * 1000, "1/eV")
show("mean radius from 200 meV", R0, "nm", '.3f')
show("radius standard deviation", s * R0, "nm", '.3f')
show("cation layer spacing, a/4", lattice / 4, "nm")
print("NEGLECTED EFFECTS, ONE AT A TIME")
show("Coulomb attraction, first order", V_first, "meV", '.1f')
show("spread with it", spread_first, "meV")
show("pair kinetic energy, self-consistent", T_pair, "meV", '.1f')
show("pair attraction, self-consistent", V_pair, "meV", '.1f')
show("pair total energy", E_pair, "meV", '.1f')
show("spread, self-consistent pair", spread_pair, "meV")
for mass_value, value in spread_by_mass.items():
    show(f"same with hole mass {mass_value:.0f} m0", value, "meV")
show("surface polarization energy", V_polar, "meV", '.1f')
show("its addition to the spread", spread_polar, "meV")
show("electron energy, hard wall", sphere(R0, m_e), "meV", '.1f')
show("electron energy, finite barrier", E_finite, "meV", '.1f')
show("radius for 200 meV, finite barrier", R_barrier, "nm", '.3f')
show("spread, finite barrier", spread_barrier, "meV")
show("radius for 200 meV, nonparabolic", R_nonpar, "nm", '.3f')
show("spread, nonparabolic band", spread_nonpar, "meV")
show("temperature", temperature, "K", '.0f')
show("thermal energy kT", thermal, "meV", '.1f')
show("density for one electron per dot", one_electron_density, "cm^-3", '.2e')
print("success")
```

It prints:

```
INPUTS AND MAIN RESULT
confinement energy: 200.0 meV
relative radius standard deviation: 5.0 %
linear energy standard deviation: 20.00 meV
same, converted: 0.0200 eV
confinement at radius +5%: 181.41 meV
confinement at radius -5%: 221.61 meV
downward excursion: 18.59 meV
upward excursion: 21.61 meV
full range for hard limits: 40.20 meV
GAUSSIAN RADII
integrated standard deviation: 20.42 meV
integrated rise of mean: 1.52 meV
rise of mean, 3 s^2 Ec: 1.50 meV
FWHM, linear: 47.10 meV
FWHM, transformed density: 46.20 meV
GRID DIAGONALIZATION
energy at mean radius: 200.00 meV
energy at radius -5%: 221.61 meV
energy at radius +5%: 181.41 meV
ROUGH In2O3-LIKE PARAMETERS
electron mass: 0.20 m0
hole mass: 2.00 m0
relative permittivity inside: 9.0 (no unit)
relative permittivity outside: 1.0 (no unit)
electron barrier: 4.0 eV
mass outside: 1.0 m0
nonparabolicity: 0.40 1/eV
mean radius from 200 meV: 3.216 nm
radius standard deviation: 0.161 nm
cation layer spacing, a/4: 0.25 nm
NEGLECTED EFFECTS, ONE AT A TIME
Coulomb attraction, first order: 88.9 meV
spread with it: 15.56 meV
pair kinetic energy, self-consistent: 206.0 meV
pair attraction, self-consistent: 100.6 meV
pair total energy: 105.4 meV
spread, self-consistent pair: 15.57 meV
same with hole mass 1 m0: 15.76 meV
same with hole mass 10 m0: 15.09 meV
surface polarization energy: 34.6 meV
its addition to the spread: 1.73 meV
electron energy, hard wall: 181.8 meV
electron energy, finite barrier: 134.1 meV
radius for 200 meV, finite barrier: 2.745 nm
spread, finite barrier: 17.04 meV
radius for 200 meV, nonparabolic: 3.116 nm
spread, nonparabolic band: 18.86 meV
temperature: 300 K
thermal energy kT: 25.9 meV
density for one electron per dot: 7.18e+18 cm^-3
success
```
